# Heavy-Hole and Light-Hole Ladders in a Hard-Wall (001) Well, part 2

We ask when the heavy-hole (HH) and light-hole (LH) levels of a quantum well stay uncoupled. The well occupies $0<z<L$, with $z$ along [001] unless another growth axis is named. Hole energies are counted positive into the valence band, from the band edge of the well material. $m_0$ is the free-electron mass, $\mathbf k$ the wavevector, and the angular-momentum matrices $J_i$ are in units of $\hbar$. With Luttinger parameters $\gamma_1,\gamma_2,\gamma_3$ and bulk inversion asymmetry neglected, the $J=3/2$ quartet obeys

$$H=\frac{\hbar^2}{2m_0}\Big[(\gamma_1+\tfrac52\gamma_2)k^2-2\gamma_2\sum_ik_i^2J_i^2-2\gamma_3\sum_{i<j}k_ik_j(J_iJ_j+J_jJ_i)\Big]. \tag{8}$$

In the well $k_z$ becomes $-i\,d/dz$. At hard walls all four envelopes vanish, which gives the sine states $\phi_n(z)=\sqrt{2/L}\,\sin(n\pi z/L)$, $n=1,2,\ldots$

At zero in-plane momentum the levels are $\gamma_hn^2\varepsilon_L$ for $J_z=\pm3/2$ (HH$n$) and $\gamma_ln^2\varepsilon_L$ for $J_z=\pm1/2$ (LH$n$), where $\gamma_h=\gamma_1-2\gamma_2$, $\gamma_l=\gamma_1+2\gamma_2$ and $\varepsilon_L=\hbar^2\pi^2/2m_0L^2$. They do not mix: a quarter turn about $z$ multiplies a state with $J_z=m$ by $e^{-i\pi m/2}$, a different phase for each $m$.

The quartet is built from orbitals $|x\rangle,|y\rangle,|z\rangle$ and spin. Spin-orbit coupling puts a $J=1/2$ doublet, the split-off (SO) band, deeper by $\Delta$, which equation (8) takes as large.

The GaAs example has $L=10$ nm, $\gamma_1=7.0$, $\gamma_2=2.0$, $\gamma_3=2.9$, $\hbar^2/2m_0=38.100$ meV nm² and $\varepsilon_L=3.7603$ meV. Its hard-wall HH1, LH1 and HH2 levels are 11.28, 41.36 and 45.12 meV. The "four-component grid" is a numerical check that puts the four envelopes on 149 interior points, with a three-point second derivative, and diagonalizes the resulting matrix.

### Stage 5: turn the growth axis

Let the well be grown along a unit vector $\mathbf n$, with no momentum perpendicular to it. Then $k_i=n_ik_n$, and equation (8) becomes a constant matrix $M$ times $\hbar^2k_n^2/2m_0$. Diagonalizing $M$ again gives two ladders with hard walls. The question is whether they have a definite $J_n=\mathbf n\cdot\mathbf J$.

For [111], each $n_i^2=1/3$. The sum $\sum_in_i^2J_i^2$ equals $J^2/3=5/4$, and

$$\sum_{i<j}(J_iJ_j+J_jJ_i)=\Big(\sum_iJ_i\Big)^2-J^2=3J_n^2-\tfrac{15}{4}.$$

Therefore

$$M=\gamma_1+\tfrac52\gamma_3-2\gamma_3J_n^2 .$$

The ladders are pure, with $\gamma_3$ in place of $\gamma_2$. Their coefficients $\gamma_1\mp2\gamma_3$ are 1.20 and 12.80 in the example.

For [110], define $J_n=(J_x+J_y)/\sqrt2$ and $J_t=(J_x-J_y)/\sqrt2$. Then $J_x^2+J_y^2=J_n^2+J_t^2$ and $J_xJ_y+J_yJ_x=J_n^2-J_t^2$, so

$$M=\gamma_1+\tfrac52\gamma_2-(\gamma_2+\gamma_3)J_n^2+(\gamma_3-\gamma_2)J_t^2. \tag{9}$$

Quantize along $\mathbf n$. The diagonal elements of $J_t^2$ are $(15/4-m^2)/2$, that is $3/4$ for $m=\pm3/2$ and $7/4$ for $m=\pm1/2$. It also connects states that differ by two in $m$, with element $\sqrt3/2$. Each pair, such as $m=3/2$ and $m=-1/2$, has the diagonal elements and coupling

$$\gamma_1\mp\tfrac12(\gamma_2+3\gamma_3),\qquad \tfrac{\sqrt3}{2}(\gamma_3-\gamma_2).$$

The sum of the squares of half the diagonal difference and of the coupling is $\gamma_2^2+3\gamma_3^2$. The ladder coefficients are therefore $\gamma_1\mp\sqrt{\gamma_2^2+3\gamma_3^2}$, or 1.594 and 12.406. The LH weight of the lower ladder is

$$w_{110}=\frac12\left[1-\frac{\gamma_2+3\gamma_3}{2\sqrt{\gamma_2^2+3\gamma_3^2}}\right]=0.522\ \text{per cent}.$$

The four-component grid reproduces this weight within $10^{-6}$. In the isotropic limit $\gamma_3=\gamma_2$ it vanishes. The mixing is small here, but it shows that pure HH and LH character is a property of the growth axis. A half turn about [110] gives $m=3/2$ and $m=-1/2$ the same phase, whereas the quarter turn about [001] separates them.

### Stage 6: let the hole move in the plane

Return to (001) and take $\mathbf k=(k,0,k_z)$. Two new terms in equation (8) connect HH and LH. From $J_x$ between $m=3/2$ and $m=1/2$, which is $\sqrt3/2$, we find

$$\langle\tfrac32|J_xJ_z+J_zJ_x|\tfrac12\rangle=\tfrac{\sqrt3}{2}\left(\tfrac12+\tfrac32\right)=\sqrt3 .$$

The coupling linear in $k$ is thus $-2\sqrt3\gamma_3kk_z$. The matrix $J_x^2$ connects $m=3/2$ and $m=-1/2$ with element $\sqrt3/2$, which gives the quadratic coupling $-\sqrt3\gamma_2k^2$. Both are in units of $\hbar^2/2m_0$.

The linear coupling needs the derivative between sine states. With $u=\pi z/L$,

$$\langle\phi_n|\frac{d}{dz}|\phi_m\rangle=\frac{2m}{L}\int_0^\pi\sin nu\cos mu\,du .$$

Write the product as $\tfrac12[\sin(n+m)u+\sin(n-m)u]$. The integral vanishes when $n+m$ is even. When $n+m$ is odd it is $1/(n+m)+1/(n-m)=2n/(n^2-m^2)$, so

$$\langle\phi_n|\frac{d}{dz}|\phi_m\rangle=\frac{4nm}{L(n^2-m^2)}\qquad(n+m\ \text{odd}). \tag{10}$$

At small $k$, HH1 therefore acquires parts of LH2, LH4 and so on. First-order perturbation theory divides the coupling by the energy difference $\varepsilon_L(\gamma_lm^2-\gamma_h)$. The size of the amplitude is

$$|a_m|=\frac{2\sqrt3\gamma_3k\,\dfrac{4m}{L(m^2-1)}}{\dfrac{\pi^2}{L^2}(\gamma_lm^2-\gamma_h)}=\frac{8\sqrt3\,\gamma_3\,m\,kL}{\pi^2(m^2-1)(\gamma_lm^2-\gamma_h)} .$$

Square and sum. To leading order in $k$, the LH weight of HH1 is

$$w=(kL)^2\,\frac{192\gamma_3^2}{\pi^4}\sum_{m=2,4,\ldots}\frac{m^2}{(m^2-1)^2(\gamma_lm^2-\gamma_h)^2}. \tag{11}$$

The quadratic coupling has an amplitude of order $k^2$ and a weight of order $k^4$, so it does not enter here. For the example $w=4.426\times10^{-3}(kL)^2$. At $k=0.005$ nm⁻¹ the four-component grid agrees with this law within 1 per cent. The weight vanishes at $k=0$, as required.

### The thermal scale

How far from $k=0$ are holes at 300 K? The diagonal part of $H$ gives a first scale. For motion along $x$, the expectation value of $J_x^2$ is $3/4$ in $J_z=\pm3/2$ and $7/4$ in $J_z=\pm1/2$. The coefficients of $k^2$ are then

$$\gamma_1+\tfrac52\gamma_2-\tfrac32\gamma_2=\gamma_1+\gamma_2,\qquad \gamma_1+\tfrac52\gamma_2-\tfrac72\gamma_2=\gamma_1-\gamma_2 .$$

The corresponding in-plane masses are $0.1111\,m_0$ for HH and $0.2000\,m_0$ for LH. The hole that is heavy along $z$ is the lighter one in the plane, as long as the couplings are ignored.

Set the diagonal HH kinetic energy equal to $k_BT=25.85$ meV:

$$k_T=\sqrt{\frac{25.85}{38.100\times9.0}}=0.275\ \text{nm}^{-1}.$$

Here $k_TL=2.75$, and equation (11) would give an LH weight of about 3.3 per cent. Diagonalization with all couplings gives 33.8 per cent for the lowest subband. The leading law has failed by a factor of ten.

Equation (11) leaves out the quadratic coupling of HH1 to LH1. Its size is $38.100\sqrt3\,\gamma_2k_T^2\approx9.95$ meV. The diagonal energies of HH1 and LH1 at $k_T$ are about 37.1 and 55.7 meV, a gap of 18.6 meV. These two levels alone would give

$$\frac12\left[1-\frac{18.6}{\sqrt{18.6^2+4\times9.95^2}}\right]\approx0.16 .$$

The rest of the 33.8 per cent is due to the other states and couplings, which act together and are not separated here.

The full energy at $k_T$ is 24.22 meV, only 12.9 meV above HH1. The in-plane dispersion is flatter than the diagonal mass suggests, so $k_T$ marks a scale and not the wavevector of a hole with kinetic energy $k_BT$. The decoupled ladders give the subband edges. They do not supply the transport mass or the scattering overlaps of a room-temperature channel.

### Stage 7: restore the split-off band

Now let the spin-orbit splitting $\Delta$ be finite and return to $k=0$. Let $|+\rangle$ be the orbital with $L_z=1$. With a suitable choice of phases, the two states with $J_z=1/2$ are

$$|{\rm LH}\rangle=\sqrt{\tfrac23}|z\uparrow\rangle+\sqrt{\tfrac13}|{+}\downarrow\rangle,\qquad |{\rm SO}\rangle=\sqrt{\tfrac13}|z\uparrow\rangle-\sqrt{\tfrac23}|{+}\downarrow\rangle .$$

For motion along $z$, the orbital $|z\rangle$ has kinetic coefficient $\gamma_1+4\gamma_2$ and $|+\rangle$ has $\gamma_1-2\gamma_2$. Their weighted averages are $\gamma_1+2\gamma_2$ in the LH state and $\gamma_1$ in the SO state. The off-diagonal element is $\tfrac{\sqrt2}{3}$ times their difference $6\gamma_2$. With $t=n^2\varepsilon_L$ the block is

$$\begin{pmatrix}(\gamma_1+2\gamma_2)t & 2\sqrt2\gamma_2t\\ 2\sqrt2\gamma_2t & \Delta+\gamma_1t\end{pmatrix}. \tag{12}$$

It is the same for $J_z=-1/2$, up to a phase. Different $n$ do not mix, because all components share the same sine functions. The state $|{+}\uparrow\rangle$ is alone with $J_z=3/2$, so the HH ladder is unchanged. HH and LH remain uncoupled, but the LH levels no longer follow $n^2$.

When $\Delta$ is much larger than the kinetic terms, second-order perturbation theory gives the LH shift $-8\gamma_2^2t^2/\Delta$. It vanishes as $\Delta\to\infty$ and grows as $n^4$. For a rough GaAs value $\Delta=340$ meV, the block itself gives $-1.39$ meV for LH1 and $-23.84$ meV for LH2. The four-band model is adequate for the first light-hole level here and much less so for the second.

### Stage 8: lower the walls

Let the barriers have the finite height $V_b=500$ meV and their own Luttinger parameters, $\gamma_1=3.8$ and $\gamma_2=0.8$, which are rough values for AlAs. To see the effect of the barriers alone, leave out the split-off band again. At $k=0$ the kinetic operator is then $k_zg(z)k_z$, where $g$ is diagonal in $J_z$. The two ladders stay uncoupled, and each envelope obeys a scalar equation. Integrating that equation across an interface shows that $\psi$ and $g\psi'$ are continuous.

Let $g_w$ and $g_b$ be the coefficients in well and barrier. Inside, $E=\hbar^2g_wq^2/2m_0$. Outside, the envelope decays at the rate $\kappa$, with $V_b-E=\hbar^2g_b\kappa^2/2m_0$. Measured from the centre, even states are cosines and odd states are sines. The matching conditions are

$$\tan\frac{qL}{2}=\frac{g_b\kappa}{g_wq}\ \text{(even)},\qquad -\cot\frac{qL}{2}=\frac{g_b\kappa}{g_wq}\ \text{(odd)},$$

and both are contained in

$$qL=n\pi-2\arctan\frac{g_wq}{g_b\kappa}. \tag{13}$$

For $V_b\to\infty$ the decay rate $\kappa$ diverges, the arctangent vanishes, and the hard-wall condition returns.

With $g_b=2.2$ for HH and 5.4 for LH, the levels are HH1 at 9.13, LH1 at 26.09 and HH2 at 36.49 meV. Relative to hard walls, HH1 falls by 19.1 per cent and LH1 by 36.9 per cent. The HH1–LH1 separation shrinks from 30.08 to 16.97 meV.

The unequal change follows from equation (13). When the arctangent is small, it may be replaced by its argument, and the well acts as if its width were $L+2\delta$ with $\delta=g_w/(g_b\kappa)$. From the levels above, $\delta$ is about 0.56 nm for HH1 and 1.34 nm for LH1. The light hole also reaches further into the barrier: the decay length $1/\kappa$ is 0.66 nm for LH1 and 0.41 nm for HH1.

The Boltzmann factor between the LH1 and HH1 edges at 300 K rises from 0.312 to 0.519. This is not the ratio of populations, which also depends on the densities of states and on the Fermi level. It does show that LH1 cannot be ignored at room temperature.

### Stage 9: a field and real interfaces

A transverse field adds a scalar potential. At 0.05 MV/cm the potential changes by 50.0 meV across the well. With hard walls and energies measured from the potential at the centre, HH1 shifts by about $-2.3$ meV and LH1 by $-0.65$ meV. The states remain pure. The heavy hole responds more strongly because its levels are closer together: at second order the shift is proportional to $1/g$ for fixed field and width. This predicts a ratio of $11/3\approx3.7$, and the computed shifts have a ratio of about 3.55.

Zinc blende lacks the plain quarter turn about $z$, both in the bulk and at an interface. In the bulk, the inversion asymmetry neglected above gives a term linear in $k_z$ that couples HH2 to LH1 even with hard walls, but only by about 0.1 meV in this well for a rough GaAs coefficient of 0.34 meV nm. The interface contribution can be larger. A half turn remains, and it gives $J_z=3/2$ and $J_z=-1/2$ the same phase. Mixing at $k=0$ is then allowed. A simple model places contact terms of strength $\pm W$ at the two interfaces, with opposite signs. For the odd HH2 envelope and the even LH1 envelope, the two contributions add:

$$V_{\rm int}=2W\,|\phi_{\rm HH2}(L/2)\,\phi_{\rm LH1}(L/2)|,$$

where $L/2$ is the interface position measured from the centre. With hard walls this is zero, because the envelopes vanish there. With the finite barriers and a rough $W=30$ meV nm, it is 1.00 meV. The two levels are 10.39 meV apart, so these two alone give a mixed weight of 0.91 per cent. It would be much larger if biaxial strain brought LH1 and HH2 together. A change of width alone does not do so with these parameters: hard walls keep LH1 at 11/12 of HH2, and the finite barriers lower it further.

### The model beside real channels

The parameters are in the usual range for GaAs between AlAs barriers, where lattice mismatch is small, but they are rounded. Because $\gamma_l/\gamma_h$ is close to 4, the order of LH1 and HH2 depends on that rounding: the set $\gamma_1=6.85$, $\gamma_2=2.10$ gives a ratio of 4.17 and puts LH1 above HH2 with hard walls. For the spacing of the two lowest subband edges in this example, the hard walls are the largest error among those sized here: they overstate the HH1–LH1 separation by about 13 meV, or 77 per cent of the finite-barrier value. For holes in motion at 300 K, the assumption of zero in-plane momentum fails, and with it the decoupling. Inversion layers can have surface fields well above 0.05 MV/cm, and their potential must then replace the flat-bottomed box. In silicon the split-off band is only about 0.04 eV away, but $\gamma_2$ is also small. The block (12) is needed there when the coupling $2\sqrt2\gamma_2t$ is not small compared with $\Delta$, as happens in narrow wells. Germanium and SiGe channels can be strained. Biaxial strain in the (001) plane keeps the quarter turn and moves the ladders relative to each other without mixing them, whereas in-plane shear strain removes that symmetry and couples HH to LH.

The numerical output below lists the physical inputs and the main results.

## Numbers as computed

```
Luttinger parameters g1, g2, g3 (well): 7.0, 2.0, 2.9
Luttinger parameters g1, g2 (barrier): 3.8, 0.8
Well width: 10.0 nm
Barrier height: 500 meV
Split-off energy: 340 meV
Temperature: 300 K; kT: 25.85 meV
hbar^2/2m0: 38.100 meV nm^2
hbar^2 pi^2/(2 m0 L^2): 3.7603 meV
g1-2g2: 3.00; g1+2g2: 11.00
Mass along z, HH: 0.3333 m0; LH: 0.0909 m0
In-plane diagonal mass, HH: 0.1111 m0; LH: 0.2000 m0
Hard wall n=1: HH 11.28 meV; LH 41.36 meV
Hard wall n=2: HH 45.12 meV; LH 165.45 meV
Hard wall n=3: HH 101.53 meV; LH 372.27 meV
Hard-wall LH1-HH1 splitting: 30.08 meV
Grid HH1: 11.28 meV; grid LH1: 41.36 meV
Largest impurity of character, (001) grid: 7e-16
(110) ladder coefficients: 1.594, 12.406
(110) LH weight of lowest level: 0.522 %
(111) ladder coefficients: 1.20, 12.80
LH weight of HH1 divided by (kL)^2, small k: 4.426e-03
Thermal in-plane wavevector: 0.275 1/nm
LH weight of lowest subband there: 33.8 %
Energy of lowest subband there: 24.22 meV
Finite barriers: HH1 9.13, LH1 26.09, HH2 36.49 meV
Finite-barrier LH1-HH1 splitting: 16.97 meV
Finite-barrier change of HH1: -19.1 %
Finite-barrier change of LH1: -36.9 %
Split-off shift of LH1: -1.39 meV
Split-off shift of LH2: -23.84 meV
Boltzmann factor LH1/HH1, hard wall: 0.312
Boltzmann factor LH1/HH1, finite: 0.519
Transverse field: 0.05 MV/cm
Potential drop across well: 50.0 meV
Field shift of HH1: -2.32 meV; LH1: -0.65 meV
Interface contact strength: 30 meV nm
Interface coupling HH2-LH1: 1.00 meV; gap: 10.39 meV
Interface-induced HH2-LH1 mixing weight: 0.91 %
```
